\section*{Band splitting of a half-and-half random alloy in the coherent-potential approximation}

\section*{The problem}

A crystal has one orbital per site. Each site is occupied at random, with equal probability and independently of the others, by species A or species B. The Hamiltonian is
\begin{equation}
H=\sum_i \varepsilon_i|i\rangle\langle i|+T,\qquad \varepsilon_i=\pm a,\quad a=\frac{\delta}{2}>0 ,
\end{equation}
with $+a$ on A and $-a$ on B. Energies are measured from the mean site energy, and $\delta$ is the site-energy separation. The hopping $T$ does not depend on the species. Alone, it gives the host density of states per site
\begin{equation}
\rho_0(\varepsilon)=\frac{2}{\pi D^2}\sqrt{D^2-\varepsilon^2},\qquad |\varepsilon|\le D ,
\end{equation}
where $D$ is the half-bandwidth. We write $t=D/2$. The question is when disorder divides the averaged density of states $\rho(E)$ into two bands.

\section*{(a) The averaged medium}

\textbf{Question.} Replace the alloy by a uniform medium with a complex site energy $\Sigma(z)$, chosen so that one real atom placed in it causes no scattering on average. Write this condition as an equation for the site Green function $F$.

\textbf{Solution.} In the medium every site has energy $\Sigma$, so its Green function is that of the host at a shifted energy:
\begin{equation}
F(z)=F_0(z-\Sigma),\qquad F_0(\zeta)=\int\frac{\rho_0(\varepsilon)}{\zeta-\varepsilon}\,d\varepsilon .
\end{equation}
We take $\operatorname{Im}z>0$ and require $\operatorname{Im}(z-\Sigma)>0$, so that $\operatorname{Im}F<0$ and the density of states is positive. An atom of energy $\varepsilon_i$ is a local perturbation $v=\varepsilon_i-\Sigma$. Repeated scattering from it gives
\begin{equation}
G_i=F+FvF+FvFvF+\dots=\frac{F}{1-vF}=F+F\tau_iF,\qquad \tau_i=\frac{v}{1-vF}.
\end{equation}
The closed form also holds where the series diverges, since it solves $G_i=F+FvG_i$. The coherent-potential approximation (CPA) sets $\langle\tau_i\rangle=0$, hence $\langle G_i\rangle=F$. Because $F/(1-vF)=1/(F^{-1}-v)$, this reads
\begin{equation}
F=\left\langle\frac{1}{u-\varepsilon_i}\right\rangle
=\frac12\left[\frac1{u-a}+\frac1{u+a}\right]=\frac{u}{u^2-a^2},
\qquad u=\Sigma+\frac1F .
\label{eq:loc}
\end{equation}
The approximation treats one site at a time. Correlated scattering from groups of neighbouring atoms is left out.

\section*{(b) A cubic equation}

\textbf{Question.} Find $F_0$ for the semicircle and eliminate $\Sigma$.

\textbf{Solution.} Put $\varepsilon=D\cos\theta$ and $\zeta=t(w+1/w)$ with $|w|<1$. Then $\rho_0\,d\varepsilon$ becomes $(2/\pi)\sin^2\theta\,d\theta$ on $0<\theta<\pi$, and
\begin{equation}
\frac1{\zeta-D\cos\theta}=\frac{w/t}{1-2w\cos\theta+w^2}
=\frac{w/t}{1-w^2}\Big(1+2\sum_{n\ge1}w^n\cos n\theta\Big).
\end{equation}
Since $\sin^2\theta=(1-\cos2\theta)/2$, only the constant and the $n=2$ term survive integration:
\begin{equation}
F_0=\frac2\pi\,\frac{w/t}{1-w^2}\left(\frac\pi2-\frac{\pi w^2}{2}\right)=\frac wt ,
\qquad\text{so}\qquad \zeta=\frac1{F_0}+t^2F_0 .
\end{equation}
With $\zeta=z-\Sigma$ and $F_0=F$ this gives $z=\Sigma+1/F+t^2F=u+t^2F$. Inserting (\ref{eq:loc}),
\begin{equation}
z=h(u)\equiv u+\frac{t^2u}{u^2-a^2},
\label{eq:h}
\end{equation}
and multiplying by $u^2-a^2$,
\begin{equation}
u^3-zu^2+(t^2-a^2)u+za^2=0 .
\label{eq:cubic}
\end{equation}

\section*{(c) The physical root}

\textbf{Question.} A cubic has three roots. Which one is physical, and how does it give $\rho(E)$?

\textbf{Solution.} Since $u=z-t^2F$ and $\operatorname{Im}F<0$, a physical root has $\operatorname{Im}u>0$. We show that for $\operatorname{Im}z>0$ exactly one such root exists.

\emph{Existence.} Let $g(u)=\langle1/(u-\varepsilon_i)\rangle$. For $\operatorname{Im}u>0$ we have $\operatorname{Im}g<0$ and $|g|\le1/\operatorname{Im}u$. Hence $u\mapsto z-t^2g(u)$ maps the compact convex set $\{\operatorname{Im}u\ge\operatorname{Im}z,\ |u-z|\le t^2/\operatorname{Im}z\}$ into itself. By Brouwer's theorem it has a fixed point, which solves (\ref{eq:h}).

\emph{Uniqueness.} Let $m=\langle1/|u-\varepsilon_i|^2\rangle$. The imaginary part of $u=z-t^2g(u)$ is $\operatorname{Im}u=\operatorname{Im}z+t^2m\operatorname{Im}u$, so
\begin{equation}
t^2m=1-\frac{\operatorname{Im}z}{\operatorname{Im}u}<1 .
\label{eq:m}
\end{equation}
For two such roots, subtraction gives
\begin{equation}
u_1-u_2=t^2(u_1-u_2)\left\langle\frac1{(u_1-\varepsilon_i)(u_2-\varepsilon_i)}\right\rangle .
\end{equation}
By the Cauchy--Schwarz inequality and (\ref{eq:m}), the factor multiplying $u_1-u_2$ on the right has modulus below one. Therefore $u_1=u_2$.

This root does solve the CPA. From (\ref{eq:m}), $|tF|^2\le t^2m<1$, so $w=tF$ obeys the condition $|w|<1$ used in (b). Also $\operatorname{Im}(z-\Sigma)=\operatorname{Im}(1/F+t^2F)=-\operatorname{Im}F\,(|F|^{-2}-t^2)>0$.

Now let $z\to E$ on the real axis, where the cubic has real coefficients. If it has a non-real pair, the member with $\operatorname{Im}u>0$ is a simple root. It keeps a positive imaginary part when $z$ moves slightly above the axis, so it is the physical one. If all roots are real, the physical root becomes real. In both cases
\begin{equation}
\rho(E)=-\frac{\operatorname{Im}F}{\pi}=\frac{\operatorname{Im}u}{\pi t^2},
\label{eq:rho}
\end{equation}
and $\rho(E)>0$ precisely where the cubic has a non-real pair.

\section*{(d) When does the band split?}

\textbf{Question.} Count the real roots from the graph of $h$ and find the condition for a gap.

\textbf{Solution.} The points $u=\pm a$ never solve (\ref{eq:cubic}), so its real roots are the crossings $h(u)=E$. The slope is
\begin{equation}
h'(u)=1-t^2\,\frac{u^2+a^2}{(u^2-a^2)^2}.
\label{eq:slope}
\end{equation}

\emph{Outer parts, $|u|>a$.} For $u>a$, $h$ is positive and tends to $+\infty$ at both ends. The fraction in (\ref{eq:slope}) falls steadily from infinity to zero, so $h$ has one minimum, $E_+$. There are two crossings for $E>E_+$ and none for $E<E_+$. As $h$ is odd, $u<-a$ mirrors this at negative energy. Outer crossings thus exist only for $|E|\ge E_+$.

\emph{Inner part, $|u|<a$.} Here $h$ runs from $+\infty$ at $u=-a$ to $-\infty$ at $u=a$, so there is at least one crossing for every $E$. The fraction in (\ref{eq:slope}) is smallest at $u=0$, where it equals $1/a^2$, and grows with $|u|$. Hence
\begin{equation}
h'(u)\le h'(0)=1-\frac{t^2}{a^2}.
\end{equation}

If $a<t$, $h$ falls throughout the inner part and has one simple crossing. For $|E|<E_+$ the other two roots are non-real, and there is a single unbroken band. If $a=t$, the same holds except at $E=0$, where the cubic becomes $u^3=0$ and $\rho$ vanishes.

If $a>t$, the slope at the origin is positive. It changes sign once on each side, at $\pm u_-$, so $h$ has a maximum $E_-=h(u_-)>0$ and a minimum $-E_-$. For $|E|<E_-$ there are three real roots and $\rho=0$. Moreover $E_-<E_+$: otherwise, at some energy, inner and outer crossings together would give five real roots, counted with multiplicity. The states therefore fill two bands, $E_-<|E|<E_+$.

The condition $a>t$ is
\begin{equation}
\boxed{\ \delta>D\ }
\end{equation}
Within the CPA the band splits once the site-energy separation exceeds the host half-bandwidth.

\section*{(e) Band edges and the limit of strong disorder}

\textbf{Question.} Find $E_\pm$ in closed form, and the gap for $\delta\gg D$.

\textbf{Solution.} Set $x=u^2$ in $h'=0$:
\begin{equation}
(x-a^2)^2=t^2(x+a^2)\ \Longrightarrow\ x^2-(2a^2+t^2)x+a^4-a^2t^2=0 .
\end{equation}
The discriminant is $(2a^2+t^2)^2-4a^4+4a^2t^2=t^2(t^2+8a^2)$. With $s=\sqrt{t^2+8a^2}$,
\begin{equation}
u_\pm^2=\frac{2a^2+t^2\pm ts}{2},\qquad u_\pm^2-a^2=\frac{t(t\pm s)}2 .
\end{equation}
Then $h(u_\pm)=u_\pm[1+t^2/(u_\pm^2-a^2)]=u_\pm[1+2t/(t\pm s)]$, that is,
\begin{equation}
E_+=u_+\frac{s+3t}{s+t},\qquad E_-=u_-\frac{s-3t}{s-t},\qquad E_{\rm gap}=2E_- .
\label{eq:edges}
\end{equation}
The inner edge exists for $s>3t$, which is again $a>t$.

For $a\gg t$, $s\simeq2\sqrt2\,a$ and $u_\pm\simeq a\pm t/\sqrt2$. The second term of $h$ adds another $\pm t/\sqrt2$, so $E_\pm\simeq a\pm\sqrt2\,t$. To this order each band has width $\sqrt2\,D$ instead of $2D$, and the gap is $\delta-\sqrt2\,D$. The narrowing reflects that on average half of the squared hopping from a site leads to its own species.

\section*{(f) The band centre and the threshold}

\textbf{Question.} How do $\rho$ and $\Sigma$ behave at $E=0$, and how does the gap open?

\textbf{Solution.} From (\ref{eq:loc}), $\Sigma=u-1/F=u-(u^2-a^2)/u=a^2/u$. At $E=0$ and $\delta<D$ the physical root of (\ref{eq:cubic}) is $u=i\sqrt{t^2-a^2}$, so
\begin{equation}
\rho(0)=\frac{2\sqrt{D^2-\delta^2}}{\pi D^2},\qquad
\Sigma(0)=-\frac{i\,\delta^2}{2\sqrt{D^2-\delta^2}} .
\end{equation}
The damping diverges as the central density of states vanishes. For $\delta>D$, a small imaginary part $\eta$ of $z$ gives $\operatorname{Im}u\simeq\eta/h'(u)$. The physical root is thus the crossing with positive slope, which passes through $u=0$. Near the centre $u\simeq E/(1-t^2/a^2)$, and
\begin{equation}
\Sigma\simeq\frac{a^2-t^2}{E}=\frac{\delta^2-D^2}{4E}.
\end{equation}
In the gap $\Sigma$ is real, with a pole at the centre.

At $\delta=D$, $h(u)=u^3/(u^2-t^2)\simeq-u^3/t^2$. For $E>0$ the root in the upper half-plane is $u=(t^2E)^{1/3}e^{i\pi/3}$. Using symmetry for $E<0$,
\begin{equation}
\rho(E)\simeq\frac{\sqrt3}{2\pi}\,\frac{|E|^{1/3}}{t^{4/3}} .
\end{equation}
Just above threshold let $\kappa=a-t\ll t$. Expanding (\ref{eq:h}) for small $u$ gives $h\simeq(2\kappa/t)u-u^3/t^2$. Its maximum lies at $u^2=2\kappa t/3$, where $h=(4\kappa/3t)\sqrt{2\kappa t/3}$. Doubling this, with $\kappa=(\delta-D)/2$ and $t=D/2$,
\begin{equation}
E_{\rm gap}\simeq\frac43\sqrt{\frac23}\,\frac{(\delta-D)^{3/2}}{\sqrt D}.
\end{equation}
The gap opens with zero slope. For $D=1.2$ eV and $\delta/D=1.001$, twice the inner edge found directly from the cubic is $4.129\times10^{-5}$ eV, and this law gives $4.131\times10^{-5}$ eV.

\section*{(g) Who occupies the two bands, and what does order change?}

\textbf{Question.} Find the weight and species content of each band. Compare with perfect AB order on a bipartite host, where hopping connects only two sublattices.

\textbf{Solution.} If $u$ is physical at $E$, then $-u^*$ is physical at $-E$. Thus $\rho$ is even, and each band holds half the states. The density on an A site is
\begin{equation}
\rho_A(E)=-\frac1\pi\operatorname{Im}\frac1{u-a}=\frac{\operatorname{Im}u}{\pi|u-a|^2},
\end{equation}
with $a\to-a$ for B. Both are positive wherever $\rho$ is, so neither band belongs to one species alone.

For the ordered alloy write $H=aS+T$, with $S=+1$ on the A sublattice and $-1$ on the B sublattice. Hopping changes sublattice, so $ST+TS=0$ and
\begin{equation}
H^2=a^2+T^2,\qquad E=\pm\sqrt{a^2+\varepsilon^2}.
\end{equation}
As the host has states at $\varepsilon=0$, the gap is $\delta$ for every $\delta>0$. A threshold at $\delta=D$ is therefore a property of the random arrangement on such a host. A bipartite matrix with $D=1.2$ eV and $\delta=0.360$ eV, far below $D$, indeed has a gap of 0.3600 eV.

\section*{(h) A semiconductor example and the limits of the model}

\textbf{Question.} Evaluate the result for $D=1.2$ eV and $\delta=1.8$ eV. Which neglected effects matter?

\textbf{Solution.} These are rough values for the deep anion-$s$ band of the epitaxial alloy GaAs$_{0.5}$Sb$_{0.5}$, where As and Sb share the anion sublattice. With $a=0.9$ eV and $t=0.6$ eV,
\begin{align}
s&=\sqrt{0.36+8(0.81)}=2.615\ \text{eV},\\
u_-&=\sqrt{\frac{1.62+0.36-0.6(2.615)}2}=0.453\ \text{eV},\\
E_-&=0.453\times\frac{2.615-1.8}{2.615-0.6}=0.183\ \text{eV}.
\end{align}
The gap is 0.37 eV. The outer edge is at 1.83 eV, and each band is 1.65 eV wide. The upper band holds 94\% of the A-site (Sb) states and 6\% of the B-site (As) states.

The formulas can be checked by direct diagonalization. A $1200\times1200$ random symmetric matrix with a semicircular spectrum of half-width $D$, plus $\pm a$ on equal numbers of diagonal sites, has a central gap of 0.373 eV and the same A share, 0.944. At $\delta/D=0.8$, a second matrix has 6.58\% of its levels within 0.1 eV of the centre, against 6.55\% from (\ref{eq:rho}). In such matrices every site couples to every other, and the CPA becomes exact as the size grows. The agreement therefore confirms the formulas, but does not test the neglect of clusters in a real lattice.

\emph{Clusters.} A real lattice contains rare large regions of one species, and these support levels throughout the host band shifted by $+a$ or $-a$. For a periodic host with band $[-D,D]$ the shifted bands overlap until $\delta=2D$, here 2.4 eV. In the range $D<\delta<2D$ the CPA gap can therefore contain rare states. Above $2D$ a gap is certain for any arrangement, because hopping bounded by $D$ moves no level by more than $D$ from $\pm a$.

\emph{Host shape.} The anion sublattice is face-centred cubic (fcc). Nearest-neighbour hopping with the same second moment gives a lopsided host band from $-2.08$ to 0.69 eV. For this host the separation that guarantees a gap is the full band width, 2.77 eV, instead of $2D$. The table gives the fraction of all states inside the semicircle's gap, $|E|<0.183$ eV, at fixed $D$ and $\delta$, with an imaginary energy of 0.01 eV.
\begin{center}
\begin{tabular}{lc}
semicircle, CPA & 0.42\%\\
fcc host, CPA & 0.82\%\\
random fcc cells, 8 samples of 864 sites & $1.08\pm0.08$\%
\end{tabular}
\end{center}
The first entry is due to broadening alone, since the unbroadened gap is empty. Without broadening the fcc cells still have 0.87\% of their levels there. The window is thus strongly depleted but not empty. In the fcc CPA the gap lies lower in energy, from $-0.34$ to 0.09 eV, so this fixed window includes the bottom of the upper band. The excess of the cells over the fcc CPA persists in a cell of 27000 sites, which gives about 1.15\%. It is therefore not a finite-size effect and reflects the correlated scattering that the CPA omits.

\emph{Ordering.} In CuPt-type order, As and Sb alternate on (111) planes. The fcc lattice is not bipartite, so the result of (g) does not apply. Hopping within planes adds the same energy $\varepsilon_\parallel$ to both species and hopping between planes couples them through $\varepsilon_\perp$, so
\begin{equation}
E=\varepsilon_\parallel\pm\sqrt{a^2+\varepsilon_\perp^2}.
\end{equation}
At fixed wavevector the separation is at least $\delta$, but $\varepsilon_\parallel$ varies with wavevector. The gap between the highest lower level and the lowest upper level is only 0.24 eV.

\emph{Parameters.} The gap is sensitive to its inputs. At fixed $D$ it is 0.14 eV for $\delta=1.5$ eV and 0.62 eV for $\delta=2.1$ eV. If hopping varies as the inverse square of bond length, the GaAs and GaSb values differ from their geometric mean by a factor of about 1.08. At fixed $\delta$, multiplying or dividing $D$ by this factor gives 0.28 or 0.45 eV. This understates the spread, because the anion--anion hopping passes through the cation. Scaling the bond couplings by 1.08 in an $sp^3$ tight-binding band changes $D$ by about 1.10, which gives gaps near 0.27 and 0.47 eV.

\emph{The real material.} The assumption of a pure anion-$s$ orbital is also broken. Each anion has four cation neighbours. With rough couplings of 1.6 eV ($s$) and 2.2 eV ($p$) to levels 7 and 12 eV away, the lowest-order admixture relative to the anion part is $4(1.6/7)^2+4(2.2/12)^2=0.34$. The cation weight is then $0.34/1.34\approx0.26$. This is an overestimate, because the coupling also pushes the levels apart; the same couplings in a tight-binding band give about 0.17. This estimate does not fix the resulting change of the gap, which needs a multi-orbital calculation. The thermal energy at 300 K, 0.026 eV, is small beside 0.37 eV. The band lies roughly 10 eV below the valence-band top and is filled, so this gap is not the one that governs transport or the absorption edge. The chosen inputs lie in the regime $D<\delta<2D$, but they are too rough to place the real alloy there securely: the couplings above, in a tight-binding band, give $D\approx0.9$ eV, for which $\delta$ is already close to $2D$. The example does not predict a measured spectrum. Further values are in the numerical output below.

\section*{Computed results}
\begin{verbatim}
INPUTS (rough, deep anion-s band of GaAs0.5Sb0.5)
half-bandwidth D = 1.20 eV
site-energy separation delta = 1.80 eV
ratio delta/D = 1.500
CPA RESULTS
inner band edge = 0.1834 eV
outer band edge = 1.8293 eV
gap = 0.3667 eV
width of each sub-band = 1.6460 eV
weight of upper sub-band = 0.5000
share of A-site states in upper sub-band = 0.9444
share of B-site states in upper sub-band = 0.0556
residue of Sigma at centre = 0.4500 eV^2
SAME D, OTHER SEPARATIONS
delta/D = 0.50: rho(0) = 0.4594 1/eV, -Im Sigma(0) = 0.1732 eV
delta/D = 0.80: rho(0) = 0.3183 1/eV, -Im Sigma(0) = 0.6400 eV
delta/D = 1.05: gap = 0.0142 eV
delta/D = 1.20: gap = 0.1052 eV
delta/D = 2.00: gap = 0.8856 eV
delta/D = 1.001: gap = 4.129e-05 eV, law 4.131e-05 eV
CHECKS
largest CPA-cubic difference in F = 2.5e-11 1/eV
random matrix size = 1200
random-matrix gap = 0.3726 eV
random-matrix A share in upper band = 0.9444
delta/D = 0.80, |E| < 0.1 eV: fraction of states 0.0658 (matrix), 0.0655 (CPA)
ordered bipartite host, delta = 0.360 eV: gap = 0.3600 eV
NEGLECTED EFFECTS
separation that guarantees a gap, 2D = 2.40 eV
fcc hopping magnitude = 0.1732 eV
fcc host band from -2.078 to 0.693 eV
States inside the semicircle CPA gap, broadening 0.01 eV:
  semicircle CPA = 0.42 %
  fcc-host CPA = 0.82 %
  random fcc supercells = 1.08 +/- 0.08 %
  supercells without broadening = 0.87 %
supercells: 8 samples of 864 sites
CuPt-ordered fcc gap = 0.2412 eV
bond-length factor on D = 1.080
gap for D times / over this factor = 0.284 / 0.449 eV
gap for delta = 1.5 eV: 0.144 eV
gap for delta = 2.1 eV: 0.619 eV
rough cation couplings s, p = 1.6, 2.2 eV
rough cation level distances s, p = 7, 12 eV
estimated cation weight in the band = 0.26
thermal energy at 300 K = 0.0259 eV
\end{verbatim}
